# Why Cubic k-Point Weights Give a False Shear Modulus: test program

```python
"""
Result under test: cubic irreducible k-points and weights fail after shear.
They give a false stress at zero shear and a wrong shear modulus, while a
list reduced with the symmetry of the sheared crystal equals the full mesh.

Model: fcc, one s orbital and one electron per atom.
  hopping    T0*exp(-Q*(r/r0-1)), repulsion A*exp(-P*(r/r0-1))
  gamma      engineering shear, strain_xy = strain_yx = gamma/2
  F          electronic free energy plus repulsion, eV per atom
  C          (d2F/dgamma2)/V, shear modulus; V = volume per atom
k-points are integers X in units 2*pi/(a*n), for an n*n*n mesh. They label
fixed reduced coordinates, so strain changes bond lengths but not phases.
"""
import itertools
import numpy as np
from scipy.constants import e as CHARGE
from scipy.optimize import brentq
from scipy.special import expit

A_LAT = 0.36                    # nm
T0, Q, P = 0.7, 3.0, 12.0       # eV, dimensionless, dimensionless
VOLUME = A_LAT**3 / 4           # nm^3 per atom
GPA = CHARGE * 1e18 / VOLUME    # converts eV per atom to GPa
FIRST = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                  [1, 0, -1], [0, 1, 1], [0, 1, -1]])   # units a/2
SECOND = np.array([[2, 0, 0], [0, 2, 0], [0, 0, 2]])
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
PLANES = {"xy": (0, 1, 2), "xz": (0, 2, 1), "yz": (1, 2, 0)}
ZERO = np.zeros((3, 3))

OPS = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        OPS.append(np.diag(signs) @ np.eye(3, dtype=int)[list(perm)])


def shear(gamma, plane="xy"):
    i, j, _ = PLANES[plane]
    strain = np.zeros((3, 3))
    strain[i, j] = strain[j, i] = gamma / 2
    return strain


def full_mesh(n):
    m = np.array(list(itertools.product(range(n), repeat=3)))
    return m @ RECIP, np.full(n**3, 1 / n**3), n


def mesh_index(points, n):
    x, y, z = points.T
    m1, m2, m3 = (y + z) // 2 % n, (x + z) // 2 % n, (x + y) // 2 % n
    return (m1 * n + m2) * n + m3


def reduce_mesh(n, operations):
    """One point per orbit, weighted by the orbit size."""
    points = full_mesh(n)[0]
    label = np.arange(n**3)
    for op in operations:
        label = np.minimum(label, mesh_index(points @ op.T, n))
    chosen, counts = np.unique(label, return_counts=True)
    return points[chosen], counts / n**3, n


def to_wedge(grid):
    """Move each representative to x >= y >= z >= 0 in the first zone."""
    points, weights, n = grid
    options = []
    for shift in (0, n):
        moved = points - shift
        moved = moved - 2 * n * np.round(moved / (2 * n)).astype(int)
        options.append(-np.sort(-np.abs(moved), axis=1))
    one, two = options
    s1, s2 = (one**2).sum(1), (two**2).sum(1)
    use_two = (s2 < s1) | ((s2 == s1) & (two[:, 0] > one[:, 0]))
    return np.where(use_two[:, None], two, one), weights, n


def bond_vectors(strain, model):
    vectors = model["bonds"] @ (np.eye(3) + strain)
    return vectors, np.linalg.norm(vectors, axis=1) / np.sqrt(2)


def levels(grid, strain, model):
    points, _, n = grid
    vectors, r = bond_vectors(strain, model)
    cosines = np.cos(np.pi * (points @ model["bonds"].T) / n)
    s_band = -2 * cosines @ (T0 * np.exp(-Q * (r - 1)))
    if model["v_sd"] == 0:
        return s_band[:, None]
    # A flat d shell couples to s through a single combination at each k.
    unit = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    angular = (3 * (unit @ unit.T)**2 - 1) / 2
    amplitude = 2 * cosines * (model["v_sd"] * r**-3.5)
    v_squared = ((amplitude @ angular) * amplitude).sum(1)
    centre = (s_band + model["e_d"]) / 2
    split = np.sqrt(((s_band - model["e_d"]) / 2)**2 + np.abs(v_squared))
    return np.column_stack([centre - split, centre + split])


def chemical_potential(energy, weights, model):
    def excess(mu):
        filling = expit((mu - energy) / model["kt"]).sum(1)
        return 2 * weights @ filling - model["electrons"]
    return brentq(excess, energy.min() - 5, energy.max() + 5, xtol=1e-12)


def band_free_energy(grid, strain, model):
    energy, weights = levels(grid, strain, model), grid[1]
    mu = chemical_potential(energy, weights, model)
    logs = np.logaddexp(0, (mu - energy) / model["kt"]).sum(1)
    return mu * model["electrons"] - 2 * model["kt"] * weights @ logs


def repulsion_sum(strain, model):
    return np.exp(-P * (bond_vectors(strain, model)[1] - 1)).sum()


def total(grid, strain, model):
    return (band_free_energy(grid, strain, model)
            + model["A"] * repulsion_sum(strain, model))


def make_model(grid, bonds=FIRST, kt=0.2, v_sd=0.0, e_d=-2.0):
    """Choose the repulsion A so that the pressure vanishes."""
    model = dict(bonds=bonds, kt=kt, v_sd=v_sd, e_d=e_d,
                 electrons=3 if v_sd else 1)
    h = 1e-4
    up, down = h * np.eye(3), -h * np.eye(3)
    band = band_free_energy(grid, up, model) - band_free_energy(grid, down, model)
    pair = repulsion_sum(up, model) - repulsion_sum(down, model)
    model["A"] = -band / pair
    return model


def numeric_response(grid, model, plane="xy", h=1e-3):
    plus = total(grid, shear(h, plane), model)
    minus = total(grid, shear(-h, plane), model)
    middle = total(grid, ZERO, model)
    return (plus - minus) / (2 * h), (plus + minus - 2 * middle) / h**2


def formula_response(grid, model, plane="xy"):
    """Slope, curvature at fixed chemical potential, Fermi-level term."""
    points, w, n = grid
    i, j, k = PLANES[plane]
    sine, cosine = np.sin(np.pi * points / n), np.cos(np.pi * points / n)
    first = -2 * Q * T0 * sine[:, i] * sine[:, j]
    second = (-Q**2 * T0 * cosine[:, i] * cosine[:, j]
              + Q * T0 / 2 * cosine[:, k] * (cosine[:, i] + cosine[:, j]))
    energy = levels(grid, ZERO, model)
    mu = chemical_potential(energy, w, model)
    f = expit((mu - energy[:, 0]) / model["kt"])
    g = f * (1 - f) / model["kt"]
    slope = 2 * w @ (f * first)
    fixed_mu = 2 * w @ (f * second - g * first**2) + model["A"] * (P**2 - P) / 2
    fermi = (2 * w @ (g * first))**2 / (2 * w @ g)
    return slope, fixed_mu, fermi


# Operations that leave the xy shear unchanged.
reference_shear = shear(0.01)
SHEAR_OPS = [s for s in OPS
             if np.allclose(s @ reference_shear @ s.T, reference_shear)]
assert len(OPS) == 48 and len(SHEAR_OPS) == 8

N = 32
full = full_mesh(N)
wedge = to_wedge(reduce_mesh(N, OPS))
correct = reduce_mesh(N, SHEAR_OPS)
model = make_model(correct)

# The wedge is valid without strain and under isotropic strain.
for strain in (ZERO, 0.01 * np.eye(3)):
    assert abs(total(full, strain, model) - total(wedge, strain, model)) < 1e-10
# Under shear only the properly reduced list reproduces the full mesh.
e_full, e_wedge, e_correct = (total(g, reference_shear, model)
                              for g in (full, wedge, correct))
assert abs(e_full - e_correct) < 1e-10
assert abs(e_full - e_wedge) > 1e-3

# The equilibrium repulsion follows from the band energy.
s_levels = levels(full, ZERO, model)
mu0 = chemical_potential(s_levels, full[1], model)
band_energy = 2 * full[1] @ (s_levels[:, 0] * expit((mu0 - s_levels[:, 0]) / 0.2))
assert abs(model["A"] + Q * band_energy / (6 * P)) < 1e-6

# Derivative formulas against finite differences of the free energy.
true_c, wrong_c, parts = {}, {}, {}
for plane in PLANES:
    for name, grid in (("full", full), ("wedge", wedge)):
        slope, curvature = numeric_response(grid, model, plane)
        formula = formula_response(grid, model, plane)
        assert abs(slope - formula[0]) < 2e-3
        assert abs(curvature - formula[1] - formula[2]) < 5e-3
        parts[name, plane] = formula
        (true_c if name == "full" else wrong_c)[plane] = curvature * GPA
    assert abs(parts["full", plane][0]) < 1e-10
    assert parts["full", plane][2] < 1e-10
assert max(true_c.values()) - min(true_c.values()) < 1e-3
mean_fixed = np.mean([parts["wedge", p][1] for p in PLANES])
assert abs(mean_fixed - parts["full", "xy"][1]) < 1e-9
mean_fermi = np.mean([parts["wedge", p][2] for p in PLANES])
mean_excess = np.mean(list(wrong_c.values())) - true_c["xy"]
assert abs(mean_excess - mean_fermi * GPA) < 0.1

# A one-sided estimate contains twice the false slope divided by gamma.
def one_sided(grid, gamma):
    change = total(grid, shear(gamma), model) - total(grid, ZERO, model)
    return 2 * change / gamma**2 * GPA

slope, fixed_mu, fermi = parts["wedge", "xy"]
tiny = 1e-4
expected = (2 * slope / tiny + fixed_mu + fermi) * GPA
assert abs(one_sided(wedge, tiny) - expected) < 0.02 * abs(wrong_c["xy"])

# Smallest mesh: a filled band has no strain energy, but one L point does.
small_full, small_wedge = full_mesh(2), to_wedge(reduce_mesh(2, OPS))
def filled_slope(grid, h=1e-4):
    difference = levels(grid, shear(h), model) - levels(grid, shear(-h), model)
    return 2 * grid[1] @ difference[:, 0] / (2 * h)

l_star = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])
l_grid = (l_star, np.ones(4) / 4, 2)
l_slopes = (levels(l_grid, shear(1e-4), model)
            - levels(l_grid, shear(-1e-4), model))[:, 0] / 2e-4
assert abs(filled_slope(small_full)) < 1e-9
assert abs(filled_slope(small_wedge) + 2 * Q * T0) < 1e-5

# Mesh refinement converges the true modulus but does not cure the wedge.
convergence = {}
for n in (16, 24, 32, 40):
    good = reduce_mesh(n, SHEAR_OPS)
    bad = to_wedge(reduce_mesh(n, OPS))
    bad_slope, bad_curvature = numeric_response(bad, model)
    convergence[n] = (len(bad[0]), len(good[0]),
                      numeric_response(good, model)[1] * GPA,
                      bad_curvature * GPA, bad_slope * GPA)
good_shift = convergence[40][2] - convergence[32][2]
bad_shift = convergence[40][3] - convergence[32][3]
error = convergence[40][3] - convergence[40][2]
assert true_c["xy"] > 0
assert abs(good_shift) < 0.01 * convergence[40][2]
assert abs(error) > 10 * abs(good_shift)
assert abs(bad_shift) < 0.5 * abs(error)

# Size of neglected effects, each with its own equilibrium repulsion.
good40, bad40 = reduce_mesh(40, SHEAR_OPS), to_wedge(reduce_mesh(40, OPS))
variants = {
    "second-neighbour bonds": dict(bonds=np.vstack([FIRST, SECOND])),
    "flat d level, V_sd 0.5 eV": dict(v_sd=0.5),
    "smearing 0.1 eV": dict(kt=0.1)}
variant_c = {}
for name, options in variants.items():
    changed = make_model(good40, **options)
    right = numeric_response(good40, changed)[1] * GPA
    wrong = numeric_response(bad40, changed)[1] * GPA
    assert abs(wrong - right) > 0.1 * abs(right)
    variant_c[name] = (right, wrong)

print(f"lattice constant {A_LAT} nm; volume per atom {VOLUME:.6f} nm^3")
print(f"T0 {T0} eV; Q {Q}; P {P}; smearing {model['kt']} eV")
print(f"1 eV per atom corresponds to {GPA:.3f} GPa")
print(f"repulsion A {model['A']:.5f} eV; band energy {band_energy:.4f} eV/atom")
print(f"Fermi level {mu0:.4f} eV; occupied width {mu0 - s_levels.min():.3f} eV")
print(f"operations: cubic {len(OPS)}, sheared {len(SHEAR_OPS)}")
print("2x2x2 mesh, wedge points (units pi/a) and weights:")
for point, weight in zip(small_wedge[0], small_wedge[1]):
    print("  ", point, f"{weight:.3f}")
print("level slopes at four L points, eV:", np.round(l_slopes, 4))
print(f"filled-band slope, wedge: {filled_slope(small_wedge):.4f} eV/atom")
print(f"filled-band slope, full: {abs(filled_slope(small_full)):.4f} eV/atom")
print(f"Detailed results, mesh {N}x{N}x{N}, {N**3} full points:")
print(f"false xy slope {slope:.5f} eV/atom = {slope * GPA:.3f} GPa")
for plane in PLANES:
    print(f"C {plane}: full {true_c[plane]:.3f} GPa, "
          f"wedge {wrong_c[plane]:.3f} GPa")
permutation_error = (fixed_mu - parts["full", "xy"][1]) * GPA
print(f"xy error, missing permutations: {permutation_error:.3f} GPa")
print(f"xy error, false Fermi-level shift: {fermi * GPA:.3f} GPa")
print(f"wedge mean at fixed mu: {mean_fixed * GPA:.3f} GPa")
print(f"excess of wedge mean at fixed number: {mean_excess:.3f} GPa")
print("one-sided modulus, full and wedge:")
for gamma in (0.005, 0.01, 0.02):
    print(f"  gamma {gamma}: {one_sided(full, gamma):.2f} GPa, "
          f"{one_sided(wedge, gamma):.1f} GPa")
print("mesh: wedge pts, correct pts, C correct, C wedge, false stress (GPa)")
for n, row in convergence.items():
    print(f"  {n}: {row[0]}, {row[1]}, {row[2]:.3f}, {row[3]:.3f}, {row[4]:.3f}")
print(f"shift 32 to 40: correct {good_shift:.4f}, wedge {bad_shift:.4f} GPa")
print(f"wedge error at mesh 40: {error:.3f} GPa, "
      f"{100 * error / convergence[40][2]:.1f} percent")
print("variants at mesh 40 (flat d level at -2 eV): C correct, C wedge")
for name, (right, wrong) in variant_c.items():
    print(f"  {name}: {right:.3f} GPa, {wrong:.3f} GPa")
print("tests ok")
```

It prints:

```
lattice constant 0.36 nm; volume per atom 0.011664 nm^3
T0 0.7 eV; Q 3.0; P 12.0; smearing 0.2 eV
1 eV per atom corresponds to 13.736 GPa
repulsion A 0.07532 eV; band energy -1.8076 eV/atom
Fermi level 0.6343 eV; occupied width 9.034 eV
operations: cubic 48, sheared 8
2x2x2 mesh, wedge points (units pi/a) and weights:
   [0 0 0] 0.125
   [1 1 1] 0.500
   [2 0 0] 0.375
level slopes at four L points, eV: [-4.2  4.2  4.2 -4.2]
filled-band slope, wedge: -4.2000 eV/atom
filled-band slope, full: 0.0000 eV/atom
Detailed results, mesh 32x32x32, 32768 full points:
false xy slope -2.84494 eV/atom = -39.078 GPa
C xy: full 19.263 GPa, wedge 66.926 GPa
C xz: full 19.263 GPa, wedge 65.606 GPa
C yz: full 19.263 GPa, wedge 18.113 GPa
xy error, missing permutations: -6.973 GPa
xy error, false Fermi-level shift: 54.636 GPa
wedge mean at fixed mu: 19.263 GPa
excess of wedge mean at fixed number: 30.952 GPa
one-sided modulus, full and wedge:
  gamma 0.005: 19.27 GPa, -15564.6 GPa
  gamma 0.01: 19.28 GPa, -7749.1 GPa
  gamma 0.02: 19.35 GPa, -3841.5 GPa
mesh: wedge pts, correct pts, C correct, C wedge, false stress (GPa)
  16: 145, 621, 20.281, 66.877, -38.778
  24: 413, 1963, 19.228, 66.859, -39.001
  32: 897, 4505, 19.263, 66.926, -39.078
  40: 1661, 8631, 19.277, 66.939, -39.114
shift 32 to 40: correct 0.0141, wedge 0.0125 GPa
wedge error at mesh 40: 47.662 GPa, 247.2 percent
variants at mesh 40 (flat d level at -2 eV): C correct, C wedge
  second-neighbour bonds: 7.851 GPa, 56.611 GPa
  flat d level, V_sd 0.5 eV: 38.343 GPa, 77.884 GPa
  smearing 0.1 eV: 19.397 GPa, 67.726 GPa
tests ok
```
